# Kohler–Ziman variational principle for the lattice thermal conductivity

## Statement

**Conventions.** A crystal of volume $V$ at temperature $T$ carries a small gradient $dT/dx$ along a principal direction $x$ of its conductivity. A phonon mode $\lambda$ has wave vector $\mathbf q$, frequency $\omega$, velocity component $v_x$ and Planck occupation $n_0$. Write $w=n_0(n_0+1)$, $(f,g)=\sum_\lambda f_\lambda g_\lambda$ for real functions, and

$$n=n_0-\frac{dT}{dx}\,w\,\phi,\qquad X=v_x\frac{\partial n_0}{\partial T}=\frac{\hbar\omega v_x w}{k_BT^2}.$$

The linearised collision term is written $+(dT/dx)\,A\phi$, so the steady Peierls–Boltzmann equation reads $A\psi=X$, with $\psi$ its solution.

**Premises.** $A$ is real, symmetric and positive semidefinite. It commutes with the reversal $\mathbf q\to-\mathbf q$ and is positive definite on odd functions. An odd solution $\psi$ exists, and all sums used converge.

**Result.** For every trial function with $(\phi,A\phi)>0$,

$$\kappa\;\ge\;\frac{k_BT^2}{V}\,\frac{(X,\phi)^2}{(\phi,A\phi)},$$

with equality at $\phi\propto\psi=A^{-1}X$, where the inverse is taken on odd functions. The functional $F[\phi]=2(X,\phi)-(\phi,A\phi)$ falls short of its maximum by $(\delta,A\delta)$, where $\delta=\phi-\psi$. An even part of $\phi$ never raises the bound, and it lowers a nonzero bound unless $A$ annihilates that part.

## Setting: a model of silicon at 300 K

The model has three branches with one speed $s$, $\omega=s|\mathbf q|$ and $v_x=s\mu$, where $\mu$ is the cosine between $\mathbf q$ and $x$. With $y=\hbar\omega/k_BT$, the cutoff is $y_D=\Theta/T=$ 2.15, from the Debye temperature $\Theta=$ 645 K (compiled value, Råsander 2015). Mode sums become

$$\sum_\lambda G=\mathcal N\int_0^{y_D}\!dy\,y^2\int\frac{d\Omega}{4\pi}\,G,\qquad w=\frac{1}{4\sinh^2(y/2)},$$

with a constant $\mathcal N$ and the solid angle $\Omega$ of the unit vector $\mathbf u=\mathbf q/|\mathbf q|$.

The relaxation rate is assumed to be $1/\tau=\Gamma y^2$. A share $p$ of it, assumed to be 0.5, belongs to normal processes, which conserve energy and wave vector; the rest conserves energy. With $\langle f,g\rangle=\sum_\lambda wfg/\tau$, the model operator is

$$A\phi=\frac{w}{\tau}\left[\phi-y\,\frac{\langle y,\phi\rangle}{\langle y,y\rangle}-p\sum_{i=1}^{3}y u_i\,\frac{\langle yu_i,\phi\rangle}{\langle yu_i,yu_i\rangle}\right].$$

The functions $y$ and $yu_i$ are mutually orthogonal under $\langle\cdot,\cdot\rangle$. Bessel's inequality therefore gives $(\phi,A\phi)\ge0$ for $0\le p<1$, and $(\phi,A\phi)\ge(1-p)\langle\phi,\phi\rangle$ for odd $\phi$. Since $w$, $\tau$ and $y$ are even and $yu_i$ is odd, $A$ commutes with reversal. The premises hold.

Define

$$M_k=\int_0^{y_D}y^k w\,dy,\qquad g=\frac{M_4^2}{M_2M_6},\qquad \kappa_D=\frac{k_B\mathcal N s^2M_2}{3V\Gamma}.$$

Here $g=$ 0.525. The model's conductivity, proved below, is $\kappa=\kappa_D[1+pg/(1-p)]$. The scale $\Gamma$ is chosen so that $\kappa=$ 130 W/(m K), a compiled value (Ioffe Institute, temperature not stated) assumed here to apply at 300 K. This gives $\kappa_D=$ 85.3 W/(m K).

**Question.** Among the trials $\phi_b=(v_x+bs)\tau\omega$ with $0\le b\le1$, which gives the strongest lower bound on $\kappa$?

**Answer.** The odd trial $b=0$, that is $\phi=v_x\tau\omega$, with the bound 116 W/(m K).

## A wrong attempt

**The following argument is wrong, and so is its answer.**

1. For $dT/dx<0$ the deviation $n-n_0$ has the sign of $\phi$. At $b=1$ it is nonnegative in every mode, because $v_x\ge-s$.
2. Raising $b$ adds phonons to every mode. More phonons carry more heat, so the bound rises with $b$ and is strongest at $b=1$.
3. Inserting $\phi_1=(v_x+s)\tau\omega$ into the variational quotient gives
$$\kappa\ge\frac{\kappa_D}{1-pg+3(1-g)}.$$
4. **Wrong answer:** the strongest bound in the family is 39.4 W/(m K).

## The symptom

For general real $b$ the quotient, derived below, is

$$\kappa_b=\frac{\kappa_D}{1-pg+3b^2(1-g)}.$$

At $b=0$ it gives 116 W/(m K), which exceeds the value that was called strongest. At $b=-1$ every $\phi$ is zero or negative, yet the bound equals that at $b=1$. An argument that credits the gain to added phonons cannot account for this equality.

The energy content gives a second sign. The quotient does not depend on the amplitude of the trial. Multiplied by $\hbar/(k_BT^2)$, which gives it the unit of $\psi$, the trial is $(s/T\Gamma)(\mu+b)/y$ and changes the crystal's energy by

$$\sum_\lambda\hbar\omega(n-n_0)=-\frac{dT}{dx}\,\frac{\mathcal N k_Bs}{\Gamma}\,b\,M_2 .$$

This vanishes at $b=0$. For $b\ne0$ the trial changes the crystal's total energy, in addition to carrying a current.

## The faulty line

Step 2 is the faulty line. The lift $bs\tau\omega$ is equal at $\mathbf q$ and $-\mathbf q$, whereas $X$ has opposite signs there. The added phonons carry no net heat current, so the numerator $(X,\phi_b)^2$ stays fixed. They do enter the collision term, so the denominator grows. Step 3 evaluates the quotient correctly and yields a valid lower bound; what fails is the claim that it is the strongest.

## Mended derivation

**Conductivity.** The heat current density is

$$J=\frac1V\sum_\lambda\hbar\omega v_x(n-n_0)=-\frac{dT}{dx}\,\frac{k_BT^2}{V}(X,\psi).$$

Hence $\kappa=(k_BT^2/V)(X,\psi)=(k_BT^2/V)(\psi,A\psi)$.

**Second-order error.** Put $\phi=\psi+\delta$ and use $X=A\psi$ with the symmetry of $A$:

$$\begin{aligned}F[\phi]&=2(\psi,A\psi)+2(\psi,A\delta)-(\psi,A\psi)-2(\psi,A\delta)-(\delta,A\delta)\\&=(\psi,A\psi)-(\delta,A\delta).\end{aligned}$$

The linear terms cancel. Since $(\delta,A\delta)\ge0$, the maximum of $F$ is $(\psi,A\psi)=V\kappa/(k_BT^2)$.

**Bound.** Multiply a trial by a real amplitude $a$. Then $F[a\phi]=2a(X,\phi)-a^2(\phi,A\phi)$ is largest at $a=(X,\phi)/(\phi,A\phi)$, where

$$F[a\phi]=\frac{(X,\phi)^2}{(\phi,A\phi)}\le\frac{V\kappa}{k_BT^2}.$$

This is the stated bound. Inserting $\phi\propto\psi$ gives equality.

**Parity.** Split $\phi=\phi_o+\phi_e$ into odd and even parts. The function $X$ is odd, so $(X,\phi_e)=0$. Because $A$ commutes with reversal, $A\phi_e$ is even and $(\phi_o,A\phi_e)=0$. Therefore

$$\frac{(X,\phi)^2}{(\phi,A\phi)}=\frac{(X,\phi_o)^2}{(\phi_o,A\phi_o)+(\phi_e,A\phi_e)}\le\frac{(X,\phi_o)^2}{(\phi_o,A\phi_o)}\qquad(\phi_o\ne0).$$

For $(X,\phi_o)\ne0$, equality requires $(\phi_e,A\phi_e)=0$, which for a positive semidefinite $A$ means $A\phi_e=0$. In the model $\phi_e\propto\omega$ is such a case, since $Ay=0$. The lift $s\tau\omega$ is proportional to $1/y$ and is not.

**The family in the model.** Here $X=(s/T)\,w\,y\mu$ and $\phi_b=C(\mu+b)/y$ with $C=k_BTs/(\hbar\Gamma)$. The angular averages of $\mu$ and $\mu^2$ are $0$ and $1/3$, so

$$(X,\phi_b)=\frac{\mathcal N sC}{3T}M_2 .$$

The collision form has three pieces:

- $\langle\phi_b,\phi_b\rangle=\mathcal N C^2\Gamma M_2\left(\tfrac13+b^2\right)$.
- The energy term subtracts $\mathcal N C^2\Gamma\,b^2M_4^2/M_6$.
- The wave-vector term subtracts $\mathcal N C^2\Gamma\,pM_4^2/(3M_6)$; its $u_y$ and $u_z$ parts vanish by symmetry.

Their sum is

$$(\phi_b,A\phi_b)=\frac{\mathcal N C^2\Gamma M_2}{3}\left[1-pg+3b^2(1-g)\right].$$

Inserting both results into the quotient gives $\kappa_b$ as quoted above. The Cauchy–Schwarz inequality gives $g<1$, because $y$ and $y^3$ are not proportional. The bound is thus strongest at $b=0$.

**Solution of the model.** Try

$$\psi=\frac{s}{T\Gamma}\,\mu\left(\frac1y+\eta y\right).$$

Then $A\psi=X$ requires

$$y+\eta y^3-p\,y^3\left(\frac{M_4}{M_6}+\eta\right)=y,\qquad\text{so}\qquad \eta=\frac{p}{1-p}\,\frac{M_4}{M_6}.$$

It follows that $\kappa=\kappa_D(1+\eta M_4/M_2)=\kappa_D[1+pg/(1-p)]$, as stated. Dividing by $\kappa_0=\kappa_D/(1-pg)$ gives

$$\frac{\kappa}{\kappa_0}=1+\frac{p^2g(1-g)}{1-p}.$$

**Second order made visible.** Let the trial run from $v_x\tau\omega$, scaled to $(s/T\Gamma)\mu/y$, at $t=0$ to the solution at $t=1$, by replacing $\eta$ with $t\eta$ in $\psi$. Then $\delta\propto(1-t)$, and

$$\frac{F[\psi]-F[\phi]}{F[\psi]}=(1-t)^2\,\frac{p^2g}{1-p+pg}.$$

The relative shortfall is 17.2 percent at $t=0$ and 4.30 percent at $t=1/2$: half the trial error leaves a quarter of the shortfall. At $t=0$ the optimal amplitude $a$ reduces the shortfall to 11.1 percent, which is the shortfall of the bound $\kappa_0$.

## Size of the error

| Lift $b$ | Lower bound, W/(m K) | Shortfall from $\kappa$, W/(m K) |
|---|---|---|
| 0 | 116 | 14.4 |
| 1/2 | 77.9 | 52.1 |
| 1 | 39.4 | 90.6 |

The wrong answer lies 76.2 W/(m K) below the bound from $\phi=v_x\tau\omega$, a loss of 65.9 percent. These figures belong to the model with its assumed rates and normal share. Deleting the even part of the trial removes the whole loss.